# How multipole moments and quadrupole polarizabilities change with the expansion centre: verification in Python

```python
# Origin dependence of multipole moments and polarizabilities (Hartree atomic units).
# Theta_ab = 1/2 sum e (3 r_a r_b - r^2 d_ab); chi(P,Q) = d<Q>/dlam for H = H0 - lam P;
# alpha = chi(mu,mu), A_{a,bc} = chi(mu_a,Theta_bc), C_{ab,cd} = chi(Theta_ab,Theta_cd)/3.
# New origin O+S, T_{ab,c} = 3/2 (S_a d_bc + S_b d_ac) - d_ab S_c. Claims under test:
#  mu' = mu - qS, Theta' = Theta - T mu + q/2 (3SS - S^2), alpha' = alpha, A' = A - T alpha,
#  C' = C - (T A + A T)/3 + T T alpha/3;
#  S* = M^-1 v (v_c = A_{a,ac}, M = alpha/2 + 3/2 tr alpha) annuls v and minimises C_{ab,ab};
#  the traceless rank-l moment Q_lm = sum e R_lm is origin independent iff all lower ranks vanish.
import numpy as np, sympy as sp
from math import factorial, comb, sqrt
from scipy.special import lpmv
from scipy.linalg import null_space
from scipy.optimize import minimize
from scipy import constants as sc
from pyscf import gto, ao2mo
from pyscf.scf import hf

rng = np.random.default_rng(7)
I3 = np.eye(3)

def shift_law(q, mu, th, al, A, C, S):
    T = 1.5*(np.einsum('a,bc->abc', S, I3) + np.einsum('b,ac->abc', S, I3)) \
        - np.einsum('ab,c->abc', I3, S)
    TA = np.einsum('abe,ecd->abcd', T, A)
    return (mu - q*S, th - T @ mu + 0.5*q*(3*np.outer(S, S) - S @ S*I3), al,
            A - np.einsum('bcd,ad->abc', T, al),
            C - (TA + TA.transpose(2, 3, 0, 1))/3
            + np.einsum('abe,cdf,ef->abcd', T, T, al)/3)

# ---------- general theorem, point charges ----------
def R(l, m, p):
    p = np.atleast_2d(p)
    r = np.linalg.norm(p, axis=1)
    k = abs(m)
    val = sqrt(factorial(l-k)/factorial(l+k))*r**l*lpmv(k, l, p[:, 2]/r) \
        * np.exp(1j*k*np.arctan2(p[:, 1], p[:, 0]))
    return val if m >= 0 else (-1)**k*np.conj(val)

def Qmat(l, p):
    return np.array([R(l, m, p) for m in range(-l, l+1)])

def reim(M):
    return np.vstack([M.real, M.imag])

def rank(M):
    s = np.linalg.svd(M, compute_uv=False)
    return int((s > 1e-10*s[0]).sum())

pts = 0.7*rng.normal(size=(60, 3))
ch = rng.normal(size=60)
Sg = np.array([0.4, -0.3, 0.7])
x, y, z = pts[0]
for l in range(1, 6):
    gen = np.polynomial.polynomial.polypow([(x-1j*y)/2, z, -(x+1j*y)/2], l)/factorial(l)
    ref = [R(l, m, pts[0])[0]/sqrt(factorial(l+m)*factorial(l-m)) for m in range(-l, l+1)]
    assert np.allclose(gen, ref, rtol=1e-10, atol=1e-13)
    direct = Qmat(l, pts - Sg) @ ch
    for m in range(-l, l+1):
        law = sum(sqrt(comb(l+m, k+j)*comb(l-m, k-j))*(R(k, j, pts) @ ch)*R(l-k, m-j, -Sg)[0]
                  for k in range(l+1) for j in range(-k, k+1) if abs(m-j) <= l-k)
        assert abs(law - direct[m+l]) < 1e-9*np.abs(direct).max()
tt = 0.37
nv = np.array([(1-tt**2)/2, -1j*(1+tt**2)/2, tt])
th_pts = 0.5*(3*np.einsum('i,ia,ib->ab', ch, pts, pts) - I3*(ch @ (pts**2).sum(1)))
M2 = sum(tt**(2+m)*(R(2, m, pts) @ ch)/sqrt(factorial(2+m)*factorial(2-m)) for m in range(-2, 3))
assert abs(M2 - nv @ th_pts @ nv/3) < 1e-10
u = Sg/np.linalg.norm(Sg)
print("point charges: 60 sites; test shift S = (%.1f, %.1f, %.1f) bohr" % tuple(Sg))
for l in range(1, 5):
    low = reim(np.vstack([Qmat(k, pts) for k in range(l)]))
    chg = reim(np.vstack([Qmat(l, pts - s*u) - Qmat(l, pts) for s in (0.8, -0.8, 1.6, -1.6)[:l]]))
    rk = (rank(low), rank(chg), rank(np.vstack([low, chg])))
    assert rk == (l*l,)*3      # same null space: Q_l unchanged <=> lower ranks vanish
    e = null_space(low, rcond=1e-10)
    e = e @ rng.normal(size=e.shape[1])
    d0 = np.abs((Qmat(l, pts - Sg) - Qmat(l, pts)) @ e).max()
    d1 = np.abs((Qmat(l+1, pts - Sg) - Qmat(l+1, pts)) @ e).max()
    assert d0 < 1e-9 and d1 > 1e-2 and np.abs(Qmat(l, pts) @ e).max() > 1e-2
    print("l=%d ranks(lower,change,both)=%s max|dQ_l|=%.0e max|dQ_l+1|=%.3f a.u." % (l, rk, d0, d1))
    if l == 3:
        er2 = e @ (pts**2).sum(1)
        dz3 = e @ ((pts[:, 2] - Sg[2])**3 - pts[:, 2]**3)
        assert abs(er2) > 1e-2 and abs(dz3 + Sg[2]*er2) < 1e-9
        print("  l=3: sum e r^2 = %.4f e bohr^2, change of sum e z^3 = %.4f e bohr^3" % (er2, dz3))

# ---------- hydrogen atom, exact first-order functions f*psi0 ----------
r, c, s = sp.symbols('r c s')
def avg(f):
    return sp.expand(sum(co*sp.factorial(j+2)/2**(j+1)/(k+1)
                         for (j, k), co in sp.Poly(sp.expand(f), r, c).terms() if k % 2 == 0))
def chi_H(P, Q):
    cs = sp.symbols('k0:9')
    f = sum(cs[3*j+k]*r**(j+1)*c**k for j in range(3) for k in range(3))
    Lf = -(sp.diff(f, r, 2) + 2*sp.diff(f, r)/r
           + sp.diff((1-c**2)*sp.diff(f, c), c)/r**2)/2 + sp.diff(f, r)
    eqs = sp.Poly(sp.expand(r**2*(Lf - P + avg(P))), r, c).coeffs()
    f = f.subs(sp.solve(eqs, cs, dict=True)[0])
    return sp.expand(2*avg((Q - avg(Q))*f))
muH = -r*c
thH = -(3*(r*c - s)**2 - (r**2 - 2*s*r*c + s**2))/2
aH, AH, CH = chi_H(muH, muH), chi_H(thH, muH), sp.expand(chi_H(thH, thH)/3)
A0, C0 = AH.subs(s, 0), CH.subs(s, 0)
assert sp.expand(AH - (A0 - 2*s*aH)) == 0
assert sp.expand(CH - (C0 - 4*s*A0/3 + 4*s**2*aH/3)) == 0
print("H atom, shift s along z: alpha = %s, A_z,zz = %s, C_zz,zz = %s a.u." % (aH, AH, CH))

# ---------- restricted Hartree-Fock ----------
class Molecule:
    def __init__(self, atoms, basis, charge):
        m = self.mol = gto.M(atom=atoms, basis=basis, charge=charge, unit='Bohr', verbose=0)
        n = self.n = m.nao_nr()
        self.q, self.no = charge, m.nelectron//2
        w, U = np.linalg.eigh(m.intor('int1e_ovlp'))
        self.X, self.Sh = (U/np.sqrt(w)) @ U.T, (U*np.sqrt(w)) @ U.T
        self.h = m.intor('int1e_kin') + m.intor('int1e_nuc')
        eri = ao2mo.restore(1, m.intor('int2e', aosym='s8'), n)
        self.G = (eri - 0.5*eri.transpose(0, 2, 1, 3)).reshape(n*n, n*n)
        self.D = hf.init_guess_by_minao(m)
        self.E, self.D, Fo = self.scf(0*self.h)
        eps, cc = np.linalg.eigh(Fo)
        Cm, no = self.X @ cc, self.no
        self.Co, self.Cv = Cm[:, :no], Cm[:, no:]
        for _ in range(4):
            eri = np.tensordot(eri, Cm, axes=([0], [0]))
        o, v = slice(0, no), slice(no, n)
        ovov = eri[o, v, o, v]
        H = 4*ovov - ovov.transpose(0, 3, 2, 1) - eri[o, o, v, v].transpose(0, 2, 1, 3)
        H = H.reshape(no*(n-no), -1) + np.diag((eps[None, no:] - eps[:no, None]).ravel())
        self.Hinv = np.linalg.inv(H)
    def scf(self, v):
        D, Fs, Es = self.D, [], []
        for it in range(60):
            F = self.h + v + (self.G @ D.ravel()).reshape(self.n, self.n)
            Fo, Do = self.X @ F @ self.X, self.Sh @ D @ self.Sh
            err = Fo @ Do - Do @ Fo
            if np.abs(err).max() < 1e-10 or it == 59:
                break
            Fx = Fo
            if it > 0:
                Fs, Es = (Fs + [Fo])[-8:], (Es + [err.ravel()])[-8:]
                if len(Fs) > 1:
                    B = np.array([e_ - Es[-1] for e_ in Es[:-1]]).T
                    nb = np.linalg.norm(B, axis=0)
                    co = np.linalg.lstsq(B/nb, -Es[-1], rcond=1e-12)[0]/nb
                    Fx = Fo + sum(a*(f - Fo) for a, f in zip(co, Fs[:-1]))
            Cc = self.X @ np.linalg.eigh(Fx)[1][:, :self.no]
            D = 2*Cc @ Cc.T
        assert np.abs(err).max() < 1e-9
        return 0.5*np.sum(D*(self.h + v + F)) + self.mol.energy_nuc(), D, Fo
    def raw(self, O):
        with self.mol.with_common_origin(O):
            return self.mol.intor('int1e_r'), self.mol.intor('int1e_rr').reshape(3, 3, self.n, self.n)
    def ops(self, O):
        r1, r2 = self.raw(O)
        return -r1, -0.5*(3*r2 - np.einsum('ab,ccpq->abpq', I3, r2))
    def moments(self, O):
        d, t = self.ops(O)
        Z, P = self.mol.atom_charges(), self.mol.atom_coords() - O
        return (Z @ P + np.einsum('apq,pq', d, self.D),
                0.5*(3*np.einsum('i,ia,ib->ab', Z, P, P) - I3*(Z @ (P**2).sum(1)))
                + np.einsum('abpq,pq', t, self.D))
    def cphf(self, O):
        d, t = self.ops(O)
        V = (self.Co.T @ np.vstack([d, t.reshape(9, self.n, self.n)]) @ self.Cv).reshape(12, -1)
        X = 4*V @ self.Hinv @ V.T
        return X[:3, :3], X[:3, 3:].reshape(3, 3, 3), X[3:, 3:].reshape(3, 3, 3, 3)/3
    def ff(self, P, O, h=5e-4):
        d, t = self.ops(O)
        Dm = {k: self.scf(-k*h*P)[1] for k in (-2, -1, 1, 2)}
        dD = (8*(Dm[1] - Dm[-1]) - (Dm[2] - Dm[-2]))/(12*h)
        return np.einsum('apq,pq', d, dD), np.einsum('abpq,pq', t, dD)

def rel(a, b):
    return np.abs(a - b).max()/np.abs(b).max()

O0 = np.zeros(3)
def full_test(sys, name):
    base = sys.moments(O0) + sys.cphf(O0)
    mu, th, al, A, C = shift_law(sys.q, *base, Sg)
    mud, thd = sys.moments(Sg)
    assert rel(mu, mud) < 1e-9 and rel(th, thd) < 1e-9
    d, t = sys.ops(Sg)
    alf, Af, Af2, Cf = np.zeros((3, 3)), np.zeros((3,)*3), np.zeros((3,)*3), np.zeros((3,)*4)
    for a in range(3):
        alf[a], Af[a] = sys.ff(d[a], Sg)
        for b in range(a, 3):
            m1, t1 = sys.ff(t[a, b], Sg)
            Af2[:, a, b] = Af2[:, b, a] = m1
            Cf[a, b] = Cf[b, a] = t1/3
    dev = [rel(al, alf), rel(A, Af), rel(A, Af2), rel(C, Cf)]
    assert max(dev) < 1e-4 and rel(base[3], Af) > 0.1 and rel(base[4], Cf) > 0.1
    print("%s general shift, rel. dev. law vs finite field: alpha %.0e A %.0e C %.0e"
          % (name, dev[0], max(dev[1:3]), dev[3]))
    # one fixed quadratic potential, energy orders from SCF energies
    F = np.array([0.3, -0.2, 0.4])
    G = np.array([[0.2, 0.1, -0.15], [0.1, -0.3, 0.05], [-0.15, 0.05, 0.1]])
    phi = lambda p: -F @ p - 0.5*p @ G @ p
    r1, r2 = sys.raw(O0)
    v = np.einsum('a,apq', F, r1) + 0.5*np.einsum('ab,abpq', G, r2)
    vn = sum(Z*phi(p) for Z, p in zip(sys.mol.atom_charges(), sys.mol.atom_coords()))
    h = 1e-3
    W = {k: sys.scf(k*h*v)[0] + k*h*vn - sys.E for k in (-2, -1, 1, 2)}
    W1 = (8*(W[1] - W[-1]) - (W[2] - W[-2]))/(12*h)
    W2 = (16*(W[1] + W[-1]) - (W[2] + W[-2]))/(24*h*h)
    for S, (m_, t_, a_, A_, C_) in ((O0, base), (Sg, (mu, th, al, A, C))):
        Fs = F + G @ S
        w1 = sys.q*phi(S) - m_ @ Fs - np.sum(t_*G)/3
        w2 = -0.5*Fs @ a_ @ Fs - np.einsum('abc,a,bc', A_, Fs, G)/3 \
            - np.einsum('abcd,ab,cd', C_, G, G)/6
        assert abs(w1 - W1) < 1e-6 and abs(w2 - W2) < 1e-4*abs(W2)
    print("%s fixed potential: W1 = %.6f, W2 = %.5f hartree (SCF); new origin %.6f, %.5f"
          % (name, W1, W2, w1, w2))
    # special centre
    a0, A0_ = base[2], base[3]
    assert np.linalg.eigvalsh(a0).min() > 0
    M = 0.5*a0 + 1.5*np.trace(a0)*I3
    vv = np.einsum('aac->c', A0_)
    Ss = np.linalg.solve(M, vv)
    trC = lambda O: np.einsum('abab', sys.cphf(O)[2])
    assert np.abs(np.einsum('aac->c', sys.cphf(Ss)[1])).max() < 1e-7
    assert np.abs(minimize(trC, Sg, method='BFGS').x - Ss).max() < 1e-4
    assert abs(trC(Sg) - (trC(O0) - 2*Sg @ vv + Sg @ M @ Sg)) < 1e-7
    return base, vv, M, Ss, trC(O0), trC(Ss)

ion = Molecule([('O', (0, 0, 0)), ('H', (1.8, 0.1, 0.5)), ('H', (-0.8, 1.7, 0.4)),
                ('H', (-1.0, -1.4, 0.7))], '6-31g*', 1)
bi = full_test(ion, "H3O+")[0]
S2 = 2*bi[0]/ion.q
dfull = np.abs(ion.moments(S2)[1] - bi[1]).max()
dhalf = np.abs(ion.moments(S2/2)[1] - bi[1]).max()
assert dfull < 1e-9 and dhalf > 1e-2
print("H3O+ mu = (%.4f, %.4f, %.4f) e bohr at O nucleus" % tuple(bi[0]))
print("H3O+ max|dTheta|: S=2mu/q %.0e, S=mu/q %.4f e bohr^2" % (dfull, dhalf))

rOH, ang = 1.81, 104.5
hx, hz = rOH*np.sin(np.radians(ang/2)), rOH*np.cos(np.radians(ang/2))
wat = Molecule([('O', (0, 0, 0)), ('H', (hx, 0, hz)), ('H', (-hx, 0, hz))], 'aug-cc-pvdz', 0)
(mu, th, al, A, C), vv, M, Ss, tr0, trs = full_test(wat, "H2O")
thg = wat.moments(Sg)[1]
assert abs((thg[0, 0] - thg[1, 1]) - (th[0, 0] - th[1, 1])) < 1e-8 and abs(thg[0, 1] - th[0, 1]) < 1e-8
assert abs(thg[2, 2] - th[2, 2]) > 0.1
print("H2O RHF/aug-cc-pVDZ: r(OH) = %.2f bohr, angle = %.1f deg" % (rOH, ang))
print("H at (+-%.5f, 0, %.5f) bohr; E = %.6f hartree" % (hx, hz, wat.E))
print("Theta_xx-Theta_yy: at O %.5f, general shift %.5f e bohr^2"
      % (th[0, 0] - th[1, 1], thg[0, 0] - thg[1, 1]))
print("Theta_zz at general shift = %.5f e bohr^2" % thg[2, 2])
print("at O: mu_z = %.5f e bohr" % mu[2])
print("at O: Theta xx, yy, zz = %.5f %.5f %.5f e bohr^2" % tuple(np.diag(th)))
print("alpha xx, yy, zz = %.4f %.4f %.4f a.u." % tuple(np.diag(al)))
print("at O: A_z,zz = %.4f A_x,xz = %.4f A_y,yz = %.4f a.u." % (A[2, 2, 2], A[0, 0, 2], A[1, 1, 2]))
print("at O: C_zz,zz = %.4f C_xz,xz = %.4f a.u." % (C[2, 2, 2, 2], C[0, 2, 0, 2]))
Zs = wat.mol.atom_charges()
Sc = Zs @ wat.mol.atom_coords()/Zs.sum()
Sz = Sc[2]
print("shift to centre of nuclear charge: S_z = %.5f bohr" % Sz)
t = wat.ops(Sc)[1]
mzz, tzz = wat.ff(t[2, 2], Sc)
mxz, txz = wat.ff(t[0, 2], Sc)
rows = [("Theta_zz", th[2, 2], -2*Sz*mu[2], 0.0, wat.moments(Sc)[1][2, 2]),
        ("A_z,zz", A[2, 2, 2], -2*Sz*al[2, 2], 0.0, mzz[2]),
        ("A_x,xz", A[0, 0, 2], -1.5*Sz*al[0, 0], 0.0, mxz[0]),
        ("C_zz,zz", C[2, 2, 2, 2], -4*Sz*A[2, 2, 2]/3, 4*Sz**2*al[2, 2]/3, tzz[2, 2]/3),
        ("C_xz,xz", C[0, 2, 0, 2], -Sz*A[0, 0, 2], 0.75*Sz**2*al[0, 0], txz[0, 2]/3)]
print("quantity: old + linear + quadratic = law | direct (a.u.)")
new = {}
for nm, a, b, q2, dr in rows:
    new[nm] = a + b + q2
    assert abs(new[nm] - dr) < 5e-4
    print("%s: %.4f %+.4f %+.4f = %.4f | %.4f" % (nm, a, b, q2, new[nm], dr))
print("v_z = %.4f a.u., M_zz = %.4f a.u., S*_z = %.5f bohr" % (vv[2], M[2, 2], Ss[2]))
print("C_ab,ab: at O %.4f, at S* %.4f a.u." % (tr0, trs))
a0 = sc.physical_constants['Bohr radius'][0]
Eh = sc.physical_constants['Hartree energy'][0]
print("new Theta_zz = %.4e C m^2" % (new["Theta_zz"]*sc.e*a0**2))
print("new A_z,zz = %.4e C^2 m^3/J" % (new["A_z,zz"]*sc.e**2*a0**3/Eh))
print("new C_zz,zz = %.4e C^2 m^4/J" % (new["C_zz,zz"]*sc.e**2*a0**4/Eh))
print("every check passed")
```

It prints:

```
point charges: 60 sites; test shift S = (0.4, -0.3, 0.7) bohr
l=1 ranks(lower,change,both)=(1, 1, 1) max|dQ_l|=2e-15 max|dQ_l+1|=9.871 a.u.
l=2 ranks(lower,change,both)=(4, 4, 4) max|dQ_l|=4e-15 max|dQ_l+1|=11.299 a.u.
l=3 ranks(lower,change,both)=(9, 9, 9) max|dQ_l|=8e-15 max|dQ_l+1|=18.748 a.u.
  l=3: sum e r^2 = 2.5751 e bohr^2, change of sum e z^3 = -1.8025 e bohr^3
l=4 ranks(lower,change,both)=(16, 16, 16) max|dQ_l|=2e-14 max|dQ_l+1|=14.565 a.u.
H atom, shift s along z: alpha = 9/2, A_z,zz = -9*s, C_zz,zz = 6*s**2 + 5 a.u.
H3O+ general shift, rel. dev. law vs finite field: alpha 3e-08 A 5e-08 C 4e-08
H3O+ fixed potential: W1 = -0.178836, W2 = -1.00540 hartree (SCF); new origin -0.178836, -1.00540
H3O+ mu = (-0.0001, 0.1930, 0.8244) e bohr at O nucleus
H3O+ max|dTheta|: S=2mu/q 1e-14, S=mu/q 0.6610 e bohr^2
H2O general shift, rel. dev. law vs finite field: alpha 3e-08 A 1e-07 C 8e-08
H2O fixed potential: W1 = -0.627655, W2 = -1.77367 hartree (SCF); new origin -0.627655, -1.77367
H2O RHF/aug-cc-pVDZ: r(OH) = 1.81 bohr, angle = 104.5 deg
H at (+-1.43115, 0, 1.10811) bohr; E = -76.041393 hartree
Theta_xx-Theta_yy: at O 3.69415, general shift 3.69415 e bohr^2
Theta_zz at general shift = -0.99776 e bohr^2
at O: mu_z = 0.78659 e bohr
at O: Theta xx, yy, zz = 1.79535 -1.89881 0.10346 e bohr^2
alpha xx, yy, zz = 9.0442 7.3253 8.0560 a.u.
at O: A_z,zz = 3.7473 A_x,xz = 8.5567 A_y,yz = 2.9113 a.u.
at O: C_zz,zz = 8.4889 C_xz,xz = 10.7511 a.u.
shift to centre of nuclear charge: S_z = 0.22162 bohr
quantity: old + linear + quadratic = law | direct (a.u.)
Theta_zz: 0.1035 -0.3487 +0.0000 = -0.2452 | -0.2452
A_z,zz: 3.7473 -3.5708 +0.0000 = 0.1765 | 0.1765
A_x,xz: 8.5567 -3.0066 +0.0000 = 5.5501 | 5.5501
C_zz,zz: 8.4889 -1.1073 +0.5276 = 7.9091 | 7.9091
C_xz,xz: 10.7511 -1.8964 +0.3332 = 9.1879 | 9.1879
v_z = 15.2153 a.u., M_zz = 40.6662 a.u., S*_z = 0.37415 bohr
C_ab,ab: at O 75.4226, at S* 69.7297 a.u.
new Theta_zz = -1.1001e-40 C m^2
new A_z,zz = 1.5400e-52 C^2 m^3/J
new C_zz,zz = 3.6517e-61 C^2 m^4/J
every check passed
```
